\section*{Same-sublattice density matrix of an ionic chain: exponential decay and prefactor}

\section{A factor that a pure exponential misses}

Take a chain of alternating atoms with a gap of 1.4 eV, a band-edge mass of $0.07\,m_0$ and a repeat length of 0.28 nm. With its lower band full, the density-matrix element between two like atoms has magnitude $2.324\times10^{-4}$ at 5.60 nm and $1.883\times10^{-6}$ at 11.20 nm. It has fallen by a factor of 123.4. The largest decay rate that the chain allows at any energy in its gap is $0.8002\ \mathrm{nm}^{-1}$, and over 5.60 nm this gives $e^{4.481}=88.3$.

Two things need explaining. States near a band edge decay more slowly than this largest rate, yet they do not set the tail. The fall also exceeds the exponential by $123.4/88.3=1.397$, close to the $\sqrt2$ that an inverse square root gives when the distance doubles. Both features follow from the point at complex wavevector where the two bands meet.

\section{Model and conventions}

Cell $j$ holds an atom A at $x=ja$ and an atom B at $x=(j+\tfrac12)a$, with one orthonormal orbital each. The site energies are $+D$ on A and $-D$ on B, with $D>0$. Each nearest-neighbour pair is coupled by a real hopping $t\neq0$. Electrons do not interact, the temperature is zero, and all results are per spin.

In Bloch sums whose phases follow the atomic positions, the two bonds of an atom contribute $t(e^{ika/2}+e^{-ika/2})$, so
\begin{equation}
H(k)=\begin{pmatrix}D&h\\h&-D\end{pmatrix},\qquad h=2t\cos\frac{ka}{2}.
\end{equation}
Squaring gives $H^2=(D^2+h^2)\,\mathbf 1$. With $\theta=ka$ and $2\cos^2(\theta/2)=1+\cos\theta$, the bands are $\pm E_k$, where
\begin{equation}
E_k^2=D^2+2t^2(1+\cos\theta).
\label{band}
\end{equation}
The gap is $2D$, at $\theta=\pi$. Half filling means that the band $-E_k$ is full. The projector on it is
\begin{equation}
P(k)=\tfrac12\left(1-\frac{H(k)}{E_k}\right),
\end{equation}
because this matrix has eigenvalue 1 on the lower state and 0 on the upper one. Between A atoms $n$ cells apart, $R=na$, the inverse Bloch transform gives
\begin{equation}
P_{AA}(n)=\tfrac12\delta_{n0}-\frac D2\int_{-\pi}^{\pi}\frac{d\theta}{2\pi}\,\frac{e^{in\theta}}{E_k}.
\label{PAA}
\end{equation}
For B atoms $D$ changes sign in the numerator while $E_k$ stays the same. Hence $P_{BB}(n)=-P_{AA}(n)$ for $n\ne0$. At zero temperature the position of the Fermi level inside the gap does not enter.

\section{The complex band and its branch point}

For a real energy $E$ in the gap, the condition $E^2=E_k^2$ requires $1+\cos\theta<0$, so $\theta$ is complex. Put $\theta=\pi+iq(E)$, which gives $\cos\theta=-\cosh q(E)$. Then
\begin{equation}
D^2-E^2=2t^2\,[\cosh q(E)-1]=4t^2\sinh^2\frac{q(E)}2 ,
\end{equation}
and therefore
\begin{equation}
\sinh\frac{q(E)}2=\frac{\sqrt{D^2-E^2}}{2|t|},\qquad \kappa(E)=\frac{q(E)}a .
\label{cb}
\end{equation}
The amplitude of a gap state decays as $e^{-\kappa(E)x}$. The rate vanishes at the band edges and is largest at $E=0$. Write $q=q(0)$ and $\kappa=q/a$, so that
\begin{equation}
\sinh\frac q2=\frac{D}{2|t|}.
\label{q}
\end{equation}
At this complex wavevector $E_k^2$ has a simple zero. The energy $E_k$ therefore has a square-root branch point, through which the upper and lower bands are one function.

\section{From the integral to a series}

Shift the angle by $\theta=\pi+\phi$. Equation (\ref{q}) gives $D^2=4t^2\sinh^2(q/2)=2t^2(\cosh q-1)$, and $\cos\theta=-\cos\phi$, so (\ref{band}) becomes
\begin{equation}
E_k^2=2t^2(\cosh q-\cos\phi).
\end{equation}
This factorizes. Multiplying out,
\begin{equation}
(1-e^{-q+i\phi})(1-e^{-q-i\phi})=1+e^{-2q}-2e^{-q}\cos\phi=2e^{-q}(\cosh q-\cos\phi),
\end{equation}
and hence
\begin{equation}
\frac1{E_k}=\frac{e^{-q/2}}{|t|}\,(1-e^{-q+i\phi})^{-1/2}(1-e^{-q-i\phi})^{-1/2}.
\end{equation}
Both factors have the form $(1-z)^{-1/2}$ with $|z|=e^{-q}<1$, so the binomial series converges:
\begin{equation}
(1-z)^{-1/2}=\sum_{m\ge0}c_mz^m,\qquad c_m=\frac{(2m)!}{4^m(m!)^2}.
\end{equation}
The product contains terms $c_mc_l\,e^{-q(m+l)}e^{i(m-l)\phi}$. Integration against $e^{in\theta}=(-1)^ne^{in\phi}$ keeps those with $l=m+n$. For $n\ge1$,
\begin{equation}
P_{AA}(n)=-(-1)^n\frac{D}{2|t|}\,e^{-q/2}\sum_{m\ge0}c_mc_{m+n}\,e^{-q(2m+n)} .
\label{series}
\end{equation}
No approximation has been made. The factor $e^{-qn}$ is already explicit, and the power of $n$ must come from $c_{m+n}$.

\section{The inverse square root and its first correction}

From the definition, $c_{N+1}/c_N=(2N+1)/(2N+2)$, so
\begin{equation}
\frac{(N+1)c_{N+1}^2}{Nc_N^2}=\frac{(2N+1)^2}{4N(N+1)}=1+\frac1{4N(N+1)} .
\label{ratio}
\end{equation}
Thus $Nc_N^2$ increases with $N$. Stirling's formula gives its limit, $1/\pi$. It follows that
\begin{equation}
\sqrt{\pi n}\,c_{m+n}\le\sqrt{\frac{n}{m+n}}\le1,\qquad \sqrt{\pi n}\,c_{m+n}\to1\quad(n\to\infty,\ m\ \text{fixed}).
\end{equation}
The terms of $\sqrt{\pi n}\sum_m c_mc_{m+n}e^{-2qm}$ are bounded by $c_me^{-2qm}$, whose sum converges. The limit may therefore be taken term by term:
\begin{equation}
\sqrt{\pi n}\sum_mc_mc_{m+n}e^{-2qm}\to\sum_mc_me^{-2qm}=(1-e^{-2q})^{-1/2}.
\end{equation}
The remaining constants combine as
\begin{equation}
e^{-q/2}(1-e^{-2q})^{-1/2}=(e^{q}-e^{-q})^{-1/2}=(2\sinh q)^{-1/2}.
\end{equation}
Insert $D/(2|t|)=\sinh(q/2)$ and $\sinh q=2\sinh(q/2)\cosh(q/2)$:
\begin{equation}
\frac{\sinh(q/2)}{\sqrt{\pi n}\,\sqrt{4\sinh(q/2)\cosh(q/2)}}=\frac12\sqrt{\frac{\tanh(q/2)}{\pi n}} .
\end{equation}

For the next order, multiply (\ref{ratio}) from $N$ to infinity. Since $\sum_{M\ge N}1/[4M(M+1)]=1/(4N)$,
\begin{equation}
\pi Nc_N^2=1-\frac1{4N}+O(N^{-2}),\qquad c_N=\frac1{\sqrt{\pi N}}\left[1-\frac1{8N}+O(N^{-2})\right].
\end{equation}
With $N=m+n$ and $(1+m/n)^{-1/2}=1-m/(2n)+\dots$,
\begin{equation}
\sqrt{\pi n}\,c_{m+n}=1-\frac{4m+1}{8n}+\dots
\end{equation}
The omitted terms are of order $(1+m)^2/n^2$, and the weights $e^{-2qm}$ keep their sum finite. The mean of $m$ is needed with weights $c_mx^m$, where $x=e^{-2q}$. Differentiating $S(x)=(1-x)^{-1/2}$ gives
\begin{equation}
\langle m\rangle=\frac{xS'(x)}{S(x)}=\frac{x}{2(1-x)} .
\end{equation}
The relative correction is then
\begin{equation}
-\frac{1+4\langle m\rangle}{8n}=-\frac1{8n}\,\frac{1+x}{1-x}=-\frac{\coth q}{8n}.
\end{equation}
The result for $n\to\infty$ is
\begin{equation}
P_{AA}(n)=-(-1)^n\,\frac12\sqrt{\frac{\tanh(q/2)}{\pi n}}\;e^{-qn}\left[1-\frac{\coth q}{8n}+O(n^{-2})\right].
\label{main}
\end{equation}
In terms of distance, $n^{-1/2}e^{-qn}=\sqrt{a/R}\,e^{-\kappa R}$. The alternating sign comes from the gap lying at $\theta=\pi$. The rate $\kappa$ belongs to the amplitude; $|P_{AA}|^2$ has the exponential rate $2\kappa$ and a prefactor $1/R$.

\section{Why mid-gap wins}

An integral over energy shows the cause. For a single level $\varepsilon\ne0$, with symmetric limits,
\begin{equation}
\int_{-\infty}^{\infty}\frac{dy}{2\pi}\frac1{iy-\varepsilon}=-\int_{-\infty}^{\infty}\frac{dy}{2\pi}\frac{\varepsilon}{y^2+\varepsilon^2}=-\tfrac12\,\mathrm{sgn}\,\varepsilon ,
\end{equation}
since the part odd in $y$ cancels. Adding $\tfrac12$ gives 1 for filled and 0 for empty levels. With $G(z)=(z-H)^{-1}$ this reads
\begin{equation}
P=\tfrac12+\int_{-\infty}^{\infty}\frac{dy}{2\pi}\,G(iy).
\end{equation}
Because $(z-H)(z+H)=z^2-E_k^2$ at each $k$, the AA element of $G(iy)$ is $-(D+iy)/(E_k^2+y^2)$. Define $s(y)$ by $\cosh s=\cosh q+y^2/(2t^2)$, so that $E_k^2+y^2=2t^2(\cosh s-\cos\phi)$. The geometric series
\begin{equation}
\frac{\sinh s}{\cosh s-\cos\phi}=\sum_{l=-\infty}^{\infty}e^{-s|l|}e^{il\phi}
\end{equation}
then yields
\begin{equation}
G_{AA}(n,iy)=-(-1)^n\,\frac{D+iy}{2t^2\sinh s}\,e^{-ns}.
\end{equation}
On this path $s$ is smallest at $y=0$, the branch-point energy, and near it
\begin{equation}
s\simeq q+\frac{y^2}{2t^2\sinh q}.
\end{equation}
At large $n$ the integrand is a Gaussian with
\begin{equation}
\int dy\,e^{-ny^2/(2t^2\sinh q)}=|t|\sqrt{\frac{2\pi\sinh q}{n}} .
\end{equation}
The leading term is therefore
\begin{equation}
-(-1)^n\frac{D}{2\pi}\,\frac{|t|}{2t^2\sinh q}\sqrt{\frac{2\pi\sinh q}{n}}\,e^{-qn}
=-(-1)^n\frac{D}{2|t|}\frac{e^{-qn}}{\sqrt{2\pi n\sinh q}} ,
\end{equation}
which is the leading part of (\ref{main}). The inverse square root is the shrinking width of this energy window.

The branch point is a saddle: $\kappa(E)$ is a maximum along the real energy axis and a minimum along the imaginary one. A gap state at one fixed energy near a band edge does have a longer tail. The filled states of the perfect chain, however, are Bloch waves, which do not decay singly. The decay of the density matrix comes from their interference, and the integral above shows that its rate is the mid-gap one.

\section{Two limits}

\paragraph{Strongly ionic chain, $D\gg|t|$.} Here $\sinh(q/2)\simeq e^{q/2}/2$, so $e^{-q}\simeq t^2/D^2$. The $m=0$ term of (\ref{series}) dominates and gives, as long as $n\,t^2/D^2\ll1$,
\begin{equation}
P_{AA}(n)\simeq-(-1)^n\,\tfrac12c_n\left(\frac tD\right)^{2n}.
\end{equation}
Each of the $2n$ bonds between the atoms supplies one factor $t/D$.

\paragraph{Small gap, $D\ll|t|$.} Now $q\simeq D/|t|$. For $n\gg1$ small angles dominate, where $2(\cosh q-\cos\phi)\simeq q^2+\phi^2$. With the modified Bessel function $K_0$,
\begin{equation}
P_{AA}(n)\simeq-(-1)^n\frac q2\int_{-\infty}^{\infty}\frac{d\phi}{2\pi}\frac{e^{in\phi}}{\sqrt{q^2+\phi^2}}=-(-1)^n\frac{q}{2\pi}K_0(qn).
\label{bessel}
\end{equation}
For $qn\ll1$, $K_0$ is logarithmic and neither the exponential nor the inverse square root is visible. The relative correction is about $-1/(8qn)$, and the leading law comes within 10\% at about $qn\simeq1$. As $D\to0$ the element itself vanishes for $n\neq0$, so the law needs $D\ne0$.

\section{Worked example in the regime of GaAs}

The inputs are $D=0.70$ eV, $a=0.28$ nm and mass $m=0.07\,m_0$. Near $\theta=\pi$, (\ref{band}) gives $E_k\simeq D+t^2a^2(\delta k)^2/(2D)$, with $\delta k$ measured from the band edge. Hence $m=\hbar^2D/(t^2a^2)$, which fixes $t=3.118$ eV. Then
\begin{equation}
q=2\,\mathrm{arcsinh}\frac{0.70}{2\times3.118}=0.2241,\qquad \kappa=\frac{0.2241}{0.28\ \mathrm{nm}}=0.800\ \mathrm{nm}^{-1}.
\end{equation}
The exponential length is 1.25 nm for $P$ and 0.625 nm for $|P|^2$. The rate of a single gap state is $0.693\ \mathrm{nm}^{-1}$ at 0.35 eV from mid-gap and $0.349\ \mathrm{nm}^{-1}$ at 0.63 eV.

At $n=20$, $\tanh(0.11203)=0.11156$, and the leading law gives
\begin{equation}
|P_{AA}|\simeq\frac12\sqrt{\frac{0.11156}{20\pi}}\;e^{-4.481}=2.385\times10^{-4}.
\end{equation}
Diagonalization of a ring of 300 cells gives $2.324\times10^{-4}$. Other distances compare as follows.
\begin{center}
\begin{tabular}{rrrr}
$n$ & $R$ (nm) & $P_{AA}$/leading law & $1-\coth(q)/(8n)$\\
2 & 0.56 & 0.843 & 0.716\\
5 & 1.40 & 0.918 & 0.887\\
10 & 2.80 & 0.953 & 0.943\\
40 & 11.20 & 0.987 & 0.986
\end{tabular}
\end{center}
The scale $\coth(q)/8$ is 0.57 cells, so at $n=2$ one correction term is too few. There (\ref{bessel}) serves better: $K_0(0.4481)=1.0165$ gives 0.0362, against 0.0359 from diagonalization. The opening factor is now accounted for as $88.35\times\sqrt2\times0.9745/0.9866=123.4$, where 0.9745 and 0.9866 are the ratios at $n=20$ and $40$.

At long distance both rate and power can be left free. Solving $\ln|P|=C-rn-p\ln n$ through $n=200,300,400$ gives $r=0.22407$, against $q=0.22406$, and $p=0.4961$. The small deficit in $p$ is the next term at work. It adds $-0.567/n$ to $\ln|P|$. Taking value minus twice the middle value plus value at the three distances removes $C$ and $r$, and leaves $p=0.5-0.567\times0.000833/0.1178=0.496$. A more ionic chain with $D=t=1$ eV, at $n=50,75,100$, gives $r=0.96246$ against $q=0.96242$, and $p=0.4953$.

\section{What real contacts change}

The gap, electron mass and layer period are rough values for GaAs. The chain imitates its light-carrier branch at transverse wavevector $k_\parallel=0$, which sets the slowest decay of metal-induced gap states. Such a state at energy $E$ decays at the rate $\kappa(E)$ of (\ref{cb}); Eq.~(\ref{main}) describes the bulk density matrix, not these states. Near the metal their total density falls faster, because states with larger $k_\parallel$ decay more quickly. The gap of the chain lies at the zone boundary and that of GaAs at the zone centre, so the alternating sign in (\ref{main}) does not carry over. The chain also gives both bands the same mass and omits the metal, image forces and electron interaction. A one-band estimate for heavy holes of mass $0.5\,m_0$ gives a mid-gap rate of $3.03\ \mathrm{nm}^{-1}$, so that branch should matter less at long range.

\paragraph{Doping and temperature.} The result assumes a full lower band and an empty upper one. At 300 K with the Fermi level at mid-gap, the relative change of $P_{AA}$ is below $10^{-8}$ up to $n=40$. With the level 0.50 eV above mid-gap, 0.20 eV below the conduction edge, the change is $-0.2\%$, $-2.2\%$ and $-89\%$ at $n=10,20,40$. The thermal electrons sit near $\theta=\pi$ on A atoms and add a term of sign $(-1)^n$, opposite to (\ref{main}), with a longer range.

With the level at 0.75 eV, inside the band, the law fails: the changes are $-6.8$, $-47$ and $+734$ times the original value. At zero temperature the occupied pocket $|\phi|<\phi_F$ would add about $(-1)^n\sin(n\phi_F)/(\pi n)$. Here $\phi_F\simeq\sqrt{0.75^2-0.70^2}/3.118=0.086$. The sine turns negative near $n=36$, and at 300 K the added term changes sign near $n=35$. Thermal smearing damps the oscillation, so the zero-temperature form overestimates the size at $n=20$ and $40$. Doped bulk can fail even when it is not degenerate: at 300 K with the level at 0.60 eV, 0.10 eV below the conduction edge, the changes are $-0.11$, $-1.04$ and $-41$ times the original value at $n=10,20,40$. The law thus needs a region depleted of carriers, with the Fermi level well away from both band edges, and the margin required grows with distance. Near the valence edge the holes sit mainly on B atoms, so there $P_{BB}$ is the element that changes most.

\paragraph{Field.} In a uniform 0.1 MV/cm the potential energy changes by 0.0125 eV over $1/\kappa$, small beside $D$. The relative change of $P_{AA}$ is $-0.01\%$, $0.05\%$ and $0.7\%$ at $n=10,20,40$. It grows roughly as the square of the field: at 0.3 MV/cm it is $-0.09\%$, $0.5\%$ and $7\%$, so strongly doped contacts need a check at long distance. The interband tunnelling factor, from $2\int\kappa\,dx$ across the gap, is of order $e^{-176}$ at 0.1 MV/cm and $e^{-59}$ at 0.3 MV/cm. The larger field is already near avalanche breakdown of lightly doped GaAs, a process the chain does not contain.

\paragraph{Further hopping.} An equal second-neighbour hopping $t'$ on both sublattices adds $2t'\cos\theta$ times the unit matrix to $H(k)$. The eigenvectors, and so $P$, are unchanged as long as the filled band stays below the empty one. Opposite hoppings $\pm u$ on A and B do matter. With site terms chosen to hold the gap, $D$ becomes $D+2u(1+\cos\theta)$. For $u=0.3$ eV at fixed $t$, $P_{AA}$ changes by 0.3\%, 5.7\% and 16\% at $n=10,20,40$. Part of this is a change of mass. With $w=\cosh q-1$, the branch point obeys $(D-2uw)^2=2t^2w$, so for $uw\ll D$
\begin{equation}
w\simeq\frac{D^2}{2(t^2+2Du)} .
\end{equation}
The edge mass contains the same combination, $m=\hbar^2D/[a^2(t^2+2Du)]$. At fixed gap and mass the rate is therefore unchanged to this order. The prefactor still changes: for $u=0.3$ eV, with $t$ lowered to keep the mass, $P_{AA}$ changes by $-3.3\%$, $-2.8\%$ and $-2.6\%$ at $n=10,20,40$.

\paragraph{Three dimensions.} The chain stands for one transverse wavevector $k_\parallel$. If the bands are isotropic, with $\kappa(k_\parallel)\simeq\kappa+k_\parallel^2/(2\kappa)$ and a smooth prefactor, an element between two points acquires, for $\kappa R\gg1$,
\begin{equation}
\int\frac{d^2k_\parallel}{(2\pi)^2}\,e^{-Rk_\parallel^2/(2\kappa)}=\frac{\kappa}{2\pi R}.
\end{equation}
The exponential rate stays the same and the power becomes $R^{-3/2}$. The inverse square root belongs to the chain, or to a crystal at fixed $k_\parallel$.

\section*{Numbers as computed}
\begin{verbatim}
gap 2D = 1.40 eV, D = 0.70 eV, cell a = 0.28 nm
band-edge mass: input 0.070 m0, from band 0.0700 m0
hopping t = 3.1176 eV
mid-gap decay q = 0.22406 per cell, kappa = 0.8002 1/nm
decay length of P: 1.250 nm; of |P|^2: 0.625 nm
validity scale coth(q)/8 = 0.567 cells
occupation per spin: A 0.3726, B 0.6274
kappa at E = 0.00 eV from mid-gap: 0.8002 1/nm
kappa at E = 0.35 eV from mid-gap: 0.6934 1/nm
kappa at E = 0.63 eV from mid-gap: 0.3494 1/nm
n, R (nm), P_AA diagonalized, asymptote, ratio, 1-coth(q)/(8n)
  2   0.56 -3.58714e-02 -4.25624e-02 0.8428 0.7164
  5   1.40  1.26156e-02  1.37444e-02 0.9179 0.8866
 10   2.80 -3.02135e-03 -3.17003e-03 0.9531 0.9433
 20   5.60 -2.32396e-04 -2.38480e-04 0.9745 0.9716
 40  11.20 -1.88315e-06 -1.90873e-06 0.9866 0.9858
free fit, D = 0.70 eV, t = 3.1176 eV, n = (200, 300, 400):
  rate 0.22407 per cell (complex band 0.22406), power 0.4961
  P/asymptote at last n: 0.998591; 1/n correction, found/derived: 0.9940
free fit, D = 1.00 eV, t = 1.0000 eV, n = (50, 75, 100):
  rate 0.96246 per cell (complex band 0.96242), power 0.4953
  P/asymptote at last n: 0.998329; 1/n correction, found/derived: 0.9962
relative change of P_AA by neglected effects, n = 10, 20, 40:
  300 K, Fermi level 0.00 eV above mid-gap: -8.98e-12, -8.80e-11, -3.62e-09
  300 K, Fermi level 0.50 eV above mid-gap: -2.27e-03, -2.21e-02, -8.91e-01
  300 K, Fermi level 0.75 eV above mid-gap: -6.83e+00, -4.74e+01, 7.34e+02
  second-neighbour hopping +/-0.3 eV on A/B: 2.62e-03, 5.72e-02, 1.63e-01
  field 0.1 MV/cm: -9.65e-05, 5.25e-04, 7.45e-03
field drop over 1/kappa: 0.0125 eV
interband tunnelling exponent at this field: 176.1
heavy-hole one-band estimate, mass 0.5 m0: kappa = 3.03 1/nm
\end{verbatim}
